Electric field in an epitaxial layer beside a charged sheet

**Problem**

An epitaxial layer with relative permittivity ε = 9 fills the region z > 0, and vacuum fills z < 0. The face z = 0 carries a sheet of fixed positive charge, n = 1.0 × 10¹³ elementary charges per cm². An equal amount of negative charge lies inside the layer, on a parallel plane at depth d = 5.0 nm. No external field is applied.

(a) Estimate the electric field between the two charged planes by scaling.
(b) Find it from Gauss's law, and find the field outside the planes.
(c) By how much does the energy of an electron change between the planes?
(d) What changes if the negative charge is absent from the neighbourhood, or is spread over a range of depths?

The position of the negative charge is part of the problem. To say that a sheet is "screened on one side only" names the material on each side, but does not yet fix how the electric flux divides between them.

Gaussian units are used, with e > 0 and σ = en for the sheet charge per area. Fields are counted positive along +z, into the layer. The layer responds linearly, with its static permittivity, and the charged planes are much wider than their separation d. The problem is classical electrostatics, so ħ and the electron mass do not enter.

**A first estimate by scaling**

Consider a point at distance z from the positive sheet. A charge much farther away than z acts weakly, and its field points mostly sideways, where such components cancel in pairs. The normal components do add, but the share from beyond a radius r ≫ z falls as z/r, so z is the only length that sets the scale. For a rough estimate, keep only the charges within a disk of radius about z. (In the exact sum the charges outside this disk still supply 1/√2, about 71%, of the normal field, so only the scaling can be trusted.) That disk holds the charge πz²σ at a typical distance z. Dividing Coulomb's law by ε for the response of the layer gives

E_est ≈ πz²σ/(εz²) = πσ/ε.

The distance has cancelled: a more distant point feels each charge less, but more charges contribute, in the same proportion. The field should therefore be uniform, proportional to n and inversely proportional to ε.

With e = 4.8032 × 10⁻¹⁰ statC the sheet charge is

σ = 4.8032 × 10⁻¹⁰ × 1.0 × 10¹³ = 4803.2 statC/cm²,

and therefore

E_est ≈ 3.14 × 4803.2/9 ≈ 1.7 × 10³ statV/cm.

Since 1 statV = 299.792 V, this is about 0.5 MV/cm. The estimate has ignored the negative plane, the vacuum side, and the geometry within the disk, so its numerical factor is not to be trusted.

**Exact solution**

*The pillbox around the positive sheet.* For wide, uniform planes the field points along z and depends on z alone. Gauss's law for the displacement D reads

∮ D·dA = 4πQ,

where Q is the enclosed charge other than the charge induced in the layer by its linear response. That induced charge is already contained in D = εE. In vacuum, D = E.

Take a flat box of area A that encloses a piece of the positive sheet. Its outward normal is +z on the layer side and −z on the vacuum side. Writing E_in for the field just inside the layer and E_left for that in the vacuum,

A εE_in − A E_left = 4πσA,

εE_in − E_left = 4πσ.  (1)

This is one equation for two unknown fields. A second condition is needed, and the negative charge supplies it.

*The field outside.* A box that encloses both planes contains no net charge, so D has the same value on the two outer sides. Gauss's law does not say what this value is, since any uniform applied displacement could be added. It must be shown that the charges themselves produce none. Coulomb's law does this, once the dielectric face is taken into account.

Let a point charge q sit at depth s in the layer. Let R be the distance from the charge to the point of observation, and R′ the distance from its mirror point at z = −s. The potential is

φ = 2q/[(1 + ε)R]  in the vacuum,

φ = q/(εR) + q(ε − 1)/[ε(ε + 1)R′]  in the layer.

Two conditions at z = 0 confirm this. There R = R′, and the layer expression becomes

(q/εR)[1 + (ε − 1)/(ε + 1)] = (q/εR)·2ε/(ε + 1) = 2q/[(1 + ε)R],

so φ is continuous. For the normal component of D, note that at z = 0

∂(1/R)/∂z = s/R³,  ∂(1/R′)/∂z = −s/R³.

On the layer side,

ε ∂φ/∂z = q[1 − (ε − 1)/(ε + 1)]s/R³ = [2q/(1 + ε)]s/R³,

which equals ∂φ/∂z on the vacuum side. Both matching conditions hold.

Next, the point charges are added up into planes. For a plane with charge density τ and the bare potential 1/R, a ring of radius r and width dr contributes an axial field at distance z, and the sum is

∫₀^∞ 2πrτ z dr/(r² + z²)^(3/2) = 2πτ[−z/(r² + z²)^(1/2)]₀^∞ = 2πτ.

This field points away from the plane if τ > 0. Each term of the potential therefore contributes 2π times its effective charge density, with the direction set by the position of its source.

The positive sheet has s = 0, where both expressions reduce to 2q/[(1 + ε)R]. Its field is

+4πσ/(1 + ε) in the layer,  −4πσ/(1 + ε) in the vacuum.

The negative plane attracts a positive test charge. In the vacuum its field therefore points along +z and equals +4πσ/(1 + ε). The two contributions cancel:

E_left = 0.  (2)

Because D is the same on both outer sides, the field beyond the negative plane is zero as well.

*The field inside.* Inserting (2) in (1) gives

E_in = 4πσ/ε = 4πen/ε.  (3)

All the flux from the positive sheet enters the layer and ends on the negative plane. The depth d does not appear. Nor does the permittivity of the outer medium: where the field is zero, there is nothing for that medium to screen. If an external displacement D₀ were applied along z, then E_left = D₀, and (1) would give E_in = (4πσ + D₀)/ε instead.

*Numbers.* The arithmetic is

4πσ = 12.5664 × 4803.2 = 6.0359 × 10⁴ statV/cm,

E_in = 6.0359 × 10⁴/9 = 6707 statV/cm,

and multiplication by 299.792 V per statV gives 2.011 × 10⁶ V/cm. The field is thus close to 2 MV/cm. The SI form, en/(ε₀ε), gives the same 2.011 MV/cm.

The numerical output also contains a direct Coulomb sum for two disks of radius 1.0 mm. Midway between them the field is 2.011 MV/cm. At a distance d/2 on the vacuum side, 4.5 × 10⁻⁶ of this value remains. The residue is an edge effect. A disk of radius a has the axial field 2πτ(1 − z/a) for z ≪ a, and the two disks are at distances differing by d. Their cancellation in the vacuum therefore fails by [4πσ/(1 + ε)](d/a). Relative to 4πσ/ε this is

[ε/(1 + ε)](d/a) = 0.9 × 5.0 × 10⁻⁶ = 4.5 × 10⁻⁶,

as found.

**The electron energy**

In the field of the two planes an electron has potential energy U = −eφ. Its own image energy at the vacuum face, e²(ε − 1)/[4ε(ε + 1)s] at depth s, is left out here; it is about 0.06 eV at s = 0.5 nm and matters only close to the face. Since E = −dφ/dz,

dU/dz = −e dφ/dz = eE.

The energy rises from the positive sheet towards the negative plane, as it should for a negative particle, by

ΔU = eE_in d.

Here 2.011 × 10⁶ V/cm × 5.0 × 10⁻⁷ cm is about 1.005 V, so ΔU = 1.005 eV. If the potential varies slowly on the scale of the crystal cell, both band edges follow it, and the bands tilt by about 1 eV across 5 nm.

This limits the thickness over which the given charges can persist. Let the gap be E_g, take both charged planes as fixed charge with no surface or defect states in the gap, and neglect confinement energies and the interaction between an electron and the hole it leaves. Measured from the valence edge at the face, the valence edge at depth d lies at eE_in d, and the conduction edge at the face lies at E_g. If eE_in d exceeds E_g, energy is gained by moving electrons from the deep valence states to conduction states at the face. Such a transfer reduces the charge on both planes. In equilibrium n is then no longer a free input, and (3) must be used with the reduced value. This is an upper limit: in a real layer, states in the gap at the surface or at defects start the transfer at a smaller drop, and electrons mobile in the conduction band of the same layer would move towards the face at any thickness. A field of 2 MV/cm is also far above the bulk breakdown field of silicon, about 0.3 MV/cm, and not far below that of wide-gap semiconductors such as GaN or SiC, about 3 MV/cm.

**Comparison of the estimate with the solution**

The estimate πσ/ε has the correct dependence on n and ε, and it correctly predicts a uniform field. Its value of 0.5 MV/cm is a factor of 4 too small.

In a uniform medium this factor splits simply into two parts. Integrating over the whole plane, instead of placing a disk of charge at one typical distance, replaces π by 2π. The negative plane then adds an equal field in the same direction between the planes, which turns 2π into 4π.

At a vacuum face the total is the same, but the shares differ. The positive sheet supplies

4πσ/(1 + ε) = 6.0359 × 10⁴/10 ≈ 6036 statV/cm, or 1.810 MV/cm.

The negative plane acts through its direct term and its image term. The direct term gives +2πσ/ε. The image lies on the vacuum side and is also negative, so inside the layer its field points back towards the face:

2πσ/ε − 2πσ(ε − 1)/[ε(ε + 1)] = (2πσ/ε)·2/(ε + 1) = 4πσ/[ε(1 + ε)].

This is one ninth of the contribution of the positive sheet, about 0.201 MV/cm. The sum is

[4πσ/(1 + ε)](1 + 1/ε) = 4πσ/ε,

in agreement with (3). The negative plane thus adds little to the field inside. Its main effect is to remove the field outside.

**If the negative charge is far away**

Suppose the positive sheet is a wide disk on the face, with no compensating charge nearby, and that material of permittivity ε (the layer and its substrate) continues to depths much larger than the disk radius. This last condition matters: on a layer of thickness t with vacuum behind it, a disk of radius much larger than εt would send nearly equal flux to both sides close to its centre, with fields near 2πσ/ε in the layer and 2πσ in the vacuum. In the thick case, close to the centre of the disk, the point-charge potential for s = 0 gives fields of equal size pointing away from the sheet on both sides:

|E| = 4πσ/(1 + ε) = 1.810 MV/cm.

Equation (1) is still satisfied, because ε|E| + |E| = 4πσ. Of the flux, the fraction ε/(1 + ε) = 0.9 enters the layer and 0.1 enters the vacuum. For large ε the field in the layer approaches 4πσ/ε, since nearly all the flux then goes into the layer even without a negative plane. At ε = 9 the two arrangements differ by 10% of the larger field, so the rough statement "near 2 MV/cm" cannot tell them apart. The vacuum field can: it is zero in one case and 1.810 MV/cm in size in the other.

Suppose instead that the same isolated disk is surrounded by the layer material out to distances much larger than its own radius. The image charge is then too far away to matter, both sides are equivalent, and the flux divides equally. (A depth that is merely large compared with d would not be enough, because the field of a wide image plane does not weaken with distance.) Close to the centre of the disk the field on each side is

|E| = 2πσ/ε = 1.005 MV/cm,

half the value in (3).

**If the negative charge is spread out**

Mobile electrons attracted to the positive sheet do not form a plane of zero thickness. Let their charge density be −σp(z), with ∫₀^∞ p dz = 1. There is again no field in the vacuum, since the negative charge can be divided into thin planes, each paired with an equal part of the positive sheet. A box reaching from the vacuum to depth z then gives

εE(z) = 4πσ[1 − ∫₀^z p dz′] = 4πσP(z),

P(z) = ∫_z^∞ p dz′.

Just inside the face P = 1, and (3) still holds. Deeper in the layer the field falls as more of the positive charge is compensated.

The total potential drop follows by integration by parts, with dP/dz = −p:

∫₀^∞ E dz = (4πσ/ε){[zP]₀^∞ + ∫₀^∞ zp dz} = 4πσz̄/ε.

The boundary term vanishes for a profile with a finite mean depth z̄. The drop therefore depends on the profile through z̄ alone. A spread charge with z̄ = 5.0 nm gives the same 1.005 eV as the plane at 5.0 nm. Here z̄ is an input, set equal to d for comparison. For real mobile electrons it depends on their effective mass and on n, and must be found from a quantum calculation. A rough one-subband Hartree estimate for an effective mass of 0.2 electron masses at this n and ε gives z̄ near 2 nm and a drop near 0.45 eV, so 5.0 nm should not be taken as typical.

A simple profile that vanishes at the face, as an electron density does at a high barrier, is

p(z) = (b³/2)z² exp(−bz).

From ∫₀^∞ zᵏ exp(−bz) dz = k!/bᵏ⁺¹, its norm is (b³/2)(2/b³) = 1 and its mean depth is z̄ = (b³/2)(6/b⁴) = 3/b. The uncompensated fraction is

P(z) = (1 + bz + b²z²/2) exp(−bz).

Indeed P(0) = 1, and differentiation gives

dP/dz = [b + b²z − b − b²z − b³z²/2] exp(−bz) = −p(z).

At the mean depth bz = 3, so P = 8.5 exp(−3) = 0.423, and the field there is 0.423 × 2.011 = 0.851 MV/cm. The 2 MV/cm field thus belongs to the region next to the face, and much of the electron cloud feels a weaker one.

**What the field means on the scale of single charges**

The sheet is made of discrete charges with a mean spacing of about n^(−1/2) = 3.2 nm. Gauss's law applied to a wide box fixes the average of the normal field over the plane, so (3) remains valid as a lateral average. The local field differs from it, most strongly close to an individual charge. At a distance of a few nanometres from a disordered sheet, (3) should therefore be read as the mean field that tilts the bands, and not as the field at every point.

Numbers as computed

```
INPUTS
sheet density n = 1.0e+13 per cm2
relative permittivity eps = 9
depth of compensating sheet d = 5.0 nm
elementary charge e = 4.8032e-10 statC
1 statV = 299.792 V
MAIN RESULT
sheet charge sigma = 4803.2 statC/cm2
flux density 4 pi sigma = 6.0359e+04 statV/cm
field 4 pi sigma/eps = 6706.5 statV/cm
field 4 pi sigma/eps = 2.011 MV/cm
field from SI form = 2.011 MV/cm
COULOMB SUM OVER TWO LARGE DISKS
disk radius = 1.0 mm
field between the sheets = 2.011 MV/cm
|field| on vacuum side / formula = 4.5e-06
|field| beyond second sheet / formula = 5.0e-07
electron energy change over d = 1.005 eV
OTHER ARRANGEMENTS (isolated sheet)
on the face, field in layer = 1.810 MV/cm
on the face, field in vacuum = -1.810 MV/cm
buried, field on each side = 1.005 MV/cm
SPREAD COMPENSATING CHARGE
mean depth = 5.000 nm
field just inside the face = 2.011 MV/cm
field at the mean depth = 0.851 MV/cm
remaining fraction at mean depth = 0.423
total electron energy change = 1.005 eV
```
